\section*{Silicic Acid Build-up in Nitride Slits and the Safe Etching Depth}

\section{The balance in the slit}

\textbf{Q.} Silicon nitride dissolves in hot phosphoric acid and leaves silicic acid in the liquid. In a deep, narrow slit this must diffuse out through the mouth. I am told that its concentration follows a parabola and that this fixes a largest depth before oxide is deposited again. Before I believe in a parabola, what exactly is being assumed?

\textbf{A.} The slit has width $w$, depth $L$ and a length much greater than both. Let $x$ run from the mouth at $x=0$ to the bottom at $x=L$, and let $y$ run across the slit, with flat walls at $y=\pm w/2$. The liquid is still, the solute is dilute, and its diffusivity $D$ is constant. The bottom is inert, and the bath holds the mouth at concentration $c_b$.

Each wall recedes at speed $v$. If the nitride contains $n$ silicon atoms per volume, each wall releases
\begin{equation}
J=nv
\end{equation}
silicon atoms per area and time. Uniform dissolution means that $J$ is the same everywhere on the walls. I use atomic units in the algebra. The diffusion equation contains none of the constants that these units set to one, so its form is unchanged. For numbers I use angstrom and electronvolt, with the second for time.

\textbf{Q.} Then write the boundary conditions with their signs. A sign error would turn the source into a sink.

\textbf{A.} The diffusive flux is $-D\nabla c$. At the upper wall silicon enters the liquid in the negative $y$ direction, so $-D\,\partial_y c=-J$. At the lower wall it enters in the positive direction, so $-D\,\partial_y c=J$. The steady problem is therefore
\begin{align}
\partial_x^2c+\partial_y^2c&=0, & c(0,y)&=c_b,\nonumber\\
D\,\partial_yc\big|_{y=\pm w/2}&=\pm J, & \partial_xc\big|_{x=L}&=0.
\label{eq:problem}
\end{align}

\textbf{Q.} That is a Laplace equation in two dimensions. Its solution is not a parabola in $x$.

\textbf{A.} Its average over the width is. Define $\bar c(x)=w^{-1}\int_{-w/2}^{w/2}c\,dy$ and integrate the Laplace equation over $y$:
\begin{equation}
w\bar c''+\partial_yc\big|_{w/2}-\partial_yc\big|_{-w/2}
=w\bar c''+\frac{2J}{D}=0 .
\end{equation}
The factor two counts the walls. No thin-slit approximation has been made. Integrating once gives $\bar c'=-2Jx/(Dw)+A$. The inert bottom requires $\bar c'(L)=0$, hence $A=2JL/(Dw)$. A second integration with $\bar c(0)=c_b$ gives
\begin{equation}
\bar c(x)=c_b+\frac{2J}{Dw}\left(Lx-\frac{x^2}{2}\right).
\label{eq:parabola}
\end{equation}
As a check, the silicon leaving through the mouth per unit length of slit is $Dw\bar c'(0)=2JL$, which is what the two walls release.

\section{The depth limit}

\textbf{Q.} Where does redeposition enter? Nothing in the parabola knows about oxide.

\textbf{A.} It enters through the solubility $c_s$ of the oxide, set by $\mathrm{SiO_2+2H_2O\rightleftharpoons Si(OH)_4}$. Where $c<c_s$ oxide tends to dissolve, and where $c>c_s$ it tends to grow. Supersaturation is thus necessary for redeposition. It is also sufficient on oxide already present if growth there has no nucleation barrier. On a bare surface a barrier may delay the deposit, and the criterion $c\le c_s$ is then cautious.

Since $\bar c'=2J(L-x)/(Dw)\ge0$, the largest average lies at the bottom:
\begin{equation}
\bar c(L)-c_b=\frac{2J}{Dw}\left(L^2-\frac{L^2}{2}\right)=\frac{JL^2}{Dw}.
\label{eq:bottom}
\end{equation}
With the margin $\Delta=c_s-c_b>0$, the condition $JL^2/(Dw)\le\Delta$ becomes
\begin{equation}
L\le L_0=\sqrt{\frac{Dw\Delta}{J}} .
\label{eq:L0}
\end{equation}
The square root has a plain origin: a deeper slit produces more silicon in proportion to $L$, and that silicon must also travel a distance proportional to $L$. If the bath is already saturated, $\Delta=0$ and no depth is safe.

\textbf{Q.} Give me numbers, and say whether they describe a real process.

\textbf{A.} They are round model parameters, not measurements. Take $D=10^{10}$ angstrom$^2$/s, $w=1000$ angstrom, $n=0.04$ angstrom$^{-3}$ and $v=1$ angstrom/s, so that $J=0.04$ angstrom$^{-2}$s$^{-1}$. With $c_b=2\times10^{-6}$ and $c_s=4\times10^{-6}$ angstrom$^{-3}$, the margin is $\Delta=2\times10^{-6}$ angstrom$^{-3}$. Then
\begin{equation}
L_0=\sqrt{\frac{10^{10}\times10^3\times2\times10^{-6}}{0.04}}
=\sqrt{5\times10^8}\approx22\,400\ \text{angstrom},
\end{equation}
or about $42\,300$ bohr. Halfway down a slit of depth $L_0$ the average has already risen by $\tfrac34\Delta=1.5\times10^{-6}$ angstrom$^{-3}$. The profile is steep near the mouth, where all the silicon from below passes, and flat near the bottom.

\textbf{Q.} What if dissolved silicon slows the nitride etch, so that $J$ is not uniform?

\textbf{A.} Let the flux be $J(x)$ on both walls. The silicon crossing position $x$ was released below it, so $Dw\bar c'(x)=2\int_x^LJ(x')\,dx'$. Integrating over $x$ and exchanging the order of integration, each $x'$ is counted over the range $0<x<x'$:
\begin{equation}
\bar c(L)-c_b=\frac{2}{Dw}\int_0^Lx'J(x')\,dx'.
\end{equation}
For constant $J$ this returns Eq.~\eqref{eq:bottom}. If the flux nowhere exceeds a value $J_{\max}$, putting $J_{\max}$ into Eq.~\eqref{eq:L0} gives a depth that is safe for the average, though perhaps not the largest one. The weight $x'$ shows that silicon released near the bottom matters most.

\section{From the average to the wall}

\textbf{Q.} Oxide grows on the wall, not on the average. The wall is the source, so it must be richer.

\textbf{A.} It is, away from the mouth. Write
\begin{equation}
c(x,y)=\bar c(x)+\frac{J}{Dw}\left(y^2-\frac{w^2}{12}\right)+m(x,y).
\label{eq:split}
\end{equation}
The second term averages to zero, because the mean of $y^2$ is $w^2/12$. Its second derivative, $2J/(Dw)$, cancels $\bar c''$, and its slope at $y=w/2$ is $J/D$, as required. The remainder $m$ therefore obeys the Laplace equation with no flux through the walls or the bottom. At the mouth it must cancel the second term. The cosine series
\begin{equation}
y^2-\frac{w^2}{12}=\frac{w^2}{\pi^2}\sum_{q=1}^{\infty}\frac{(-1)^q}{q^2}\cos\frac{2\pi qy}{w}
\end{equation}
then gives
\begin{equation}
m=-\frac{Jw}{\pi^2D}\sum_{q=1}^{\infty}\frac{(-1)^q}{q^2}
\cos\frac{2\pi qy}{w}\,
\frac{\cosh[2\pi q(L-x)/w]}{\cosh(2\pi qL/w)} .
\end{equation}
Each term satisfies the Laplace equation, and the hyperbolic cosine has zero slope at $x=L$. The slowest term decays from the mouth roughly as $e^{-2\pi x/w}$.

\textbf{Q.} Where is the highest concentration? You cannot just assume that it is the bottom corner.

\textbf{A.} Consider $g=\partial_yc$ in the upper half of the slit. It satisfies the Laplace equation, vanishes on the mid-plane and at the mouth, equals $J/D$ on the wall, and has zero normal derivative at the bottom. The maximum principle gives $g\ge0$, so at each $x$ the maximum is at the wall. There $\cos(\pi q)=(-1)^q$, and every term of $m$ is negative and rises towards zero as $x$ grows. Since $\bar c$ rises too, the maximum is at the bottom corner.

At $y=w/2$ the second term of Eq.~\eqref{eq:split} is
\begin{equation}
\frac{J}{Dw}\left(\frac{w^2}{4}-\frac{w^2}{12}\right)=\frac{Jw}{6D}.
\end{equation}
Dropping the negative remainder $m$ gives the safe condition $JL^2/(Dw)+Jw/(6D)\le\Delta$. Multiplication by $Dw/J$ yields
\begin{equation}
L\le L_{\rm wall}=\sqrt{L_0^2-\frac{w^2}{6}},
\end{equation}
which is the largest depth up to exponentially small terms when $L_0\gg w$. In the example the wall excess is $6.7\times10^{-10}$ angstrom$^{-3}$, and the limit shrinks by about 4 angstrom. That is far below any accuracy the model can claim, so $L_0$ suffices.

\textbf{Q.} Has this been checked without the series?

\textbf{A.} Yes, by solving Eq.~\eqref{eq:problem} on a grid. In a slit with $L=2w$, which is hardly thin, the width average agreed with the parabola within a relative tolerance of $10^{-7}$, and the maximum lay at the bottom corner. A separate search for the depth at which the corner reaches $c_s$ agreed with $L_{\rm wall}$ to within 0.05 angstrom. The values are in the numerical output.

\section{Walls that move}

\textbf{Q.} You call the walls dissolving and then hold them still. The slit widens, and acid must flow in to fill the new space.

\textbf{A.} Let the width be $w(t)=w_0+2vt$, and let $u(x,t)$ be the mean inward velocity. I neglect the volume taken by the dissolved solid. Volume balance gives $\partial_tw+\partial_x(wu)=0$, so $\partial_x(wu)=-2v$. With no flow through the bottom,
\begin{equation}
wu=2v(L-x).
\end{equation}
For a thin slit, write $c$ for the width average and neglect the effect of velocity differences across the width. Silicon balance reads
\begin{equation}
\partial_t(wc)+\partial_x(wuc)=Dw\,\partial_x^2c+2J .
\end{equation}
Expanding the left side produces $c\,[\partial_tw+\partial_x(wu)]$, which vanishes by volume balance. What remains is
\begin{equation}
w(\partial_tc+u\,\partial_xc)=Dw\,\partial_x^2c+2J.
\label{eq:moving}
\end{equation}

\textbf{Q.} Could the concentration overshoot the steady parabola on the way?

\textbf{A.} Not in this model, if the slit is first filled with bath liquid. Let $P(x)$ be the parabola for the initial width, so $P''=-2J/(Dw_0)$, and let $e=P-c$. Put $P$ into the left side of Eq.~\eqref{eq:moving} minus the diffusion term, then subtract the equation for $c$:
\begin{align}
w(\partial_te+u\,\partial_xe)-Dw\,\partial_x^2e
&=wuP'-DwP''-2J\nonumber\\
&=wuP'+2J\left(\frac{w}{w_0}-1\right)\ge0 .
\end{align}
Both terms on the last line are non-negative. Also $e=0$ at the mouth, $\partial_xe=0$ at the bottom, and $e\ge0$ at the start. The comparison principle for diffusion equations then keeps $e\ge0$. The initial width sets the safe depth; later widening relaxes the limit.

\textbf{Q.} So the parabola is a bound. Is it close to what is reached?

\textbf{A.} Compare inflow at the mouth with diffusion over the depth $L_0$:
\begin{equation}
\frac{u(0)L_0}{D}=\frac{2vL_0^2}{wD}=\frac{2v\Delta}{J}=\frac{2\Delta}{n}.
\end{equation}
The second equality uses Eq.~\eqref{eq:L0}, and the third uses $J=nv$. The same ratio is the fractional widening during one diffusion time $L_0^2/D$. Here it is $10^{-4}$: the liquid holds far less silicon per volume than the solid.

The diffusion time is 0.05 s. Numerical integration of Eq.~\eqref{eq:moving} gives a largest bottom rise of $0.9996\,\Delta$, reached after about 0.21 s. By then the slit has widened by $2\times1\times0.206\approx0.41$ angstrom, or $4.1\times10^{-4}$ of its width, comparable with the shortfall of $4.3\times10^{-4}$ relative to $\Delta$.

\section{Oxide that dissolves}

\textbf{Q.} In undersaturated acid any exposed oxide dissolves as well. Surely that adds silicon and spoils your limit?

\textbf{A.} It adds silicon and shortens the limit; the size depends on selectivity. Suppose exposed oxide contributes a flux $k(c_s-c)$, with $J$ and $k$ both averaged over the whole wall area. This treats a wall of alternating materials as uniform, which needs a repeat distance much smaller than $L$. With equal layers and a whole number of repeats, the limit moves up by about a quarter of the repeat distance if nitride comes first at the mouth, and down by as much if oxide does. A correction smaller than this shift has meaning only for the uniform wall. Recesses cut into the wall are outside the model. The thin-slit balance is
\begin{equation}
Dwc''+2J+2k(c_s-c)=0.
\end{equation}
Let $s=c-c_s$ and $\kappa^2=2k/(Dw)$. Then $s''=\kappa^2(s-J/k)$, and the solution with zero slope at the bottom is
\begin{equation}
s=\frac Jk+A\cosh[\kappa(L-x)] .
\end{equation}
At the mouth $s=-\Delta$, so $A=-(\Delta+J/k)/\cosh\kappa L$. The limiting depth has $s(L)=0$, that is $J/k+A=0$, and hence
\begin{equation}
\cosh\kappa L=1+\frac{k\Delta}{J}=1+\frac1S,\qquad S=\frac{J}{k\Delta}.
\end{equation}
Here $S$ is the ratio of nitride to oxide silicon flux at the mouth. The limit is
\begin{equation}
L_{\rm ox}=\sqrt{\frac{Dw}{2k}}\;\operatorname{arcosh}\left(1+\frac1S\right).
\end{equation}

\textbf{Q.} I do not see $L_0$ in that.

\textbf{A.} Take $S\gg1$ and set $\theta=\kappa L$. Expanding the hyperbolic cosine gives $\theta^2/2+\theta^4/24\approx1/S$. To leading order $\theta^2=2/S$. Inserting this in the quartic term gives $\theta^2\approx2/S-1/(3S^2)$, so $\theta\approx\sqrt{2/S}\,[1-1/(12S)]$. Since $\sqrt{2/S}/\kappa=\sqrt{Dw\Delta/J}=L_0$,
\begin{equation}
L_{\rm ox}\approx L_0\left(1-\frac1{12S}\right).
\end{equation}
For $S=50$, $k=400$ angstrom/s and the limit falls by about 37 angstrom, or 0.17 percent of $L_0$. The correction is small first of all because $S$ is large. An oxide flux held everywhere at its mouth value $k\Delta$ would replace $J$ by $J(1+1/S)$ in Eq.~\eqref{eq:L0} and lower the limit by a fraction of about $1/(2S)$, or 1 percent here. The actual fraction is six times smaller, because oxide dissolution fades where the acid approaches saturation, which is the region whose silicon has farthest to travel.

In the opposite limit, $J\to0$ at fixed $k$ and $\Delta$, $\operatorname{arcosh}(1+1/S)\approx\ln(2/S)$ and the safe depth grows without bound. Oxide alone can bring the acid towards saturation, but not beyond it.

\section{The liquid outside}

\textbf{Q.} You hold the mouth at the bath concentration. A wafer with many slits must have a depleted or enriched layer above it.

\textbf{A.} Enriched, and this correction can be large. Let parallel slits have pitch $p$, and let a still layer of thickness $\delta$ separate the wafer from the mixed bath. The top surface is inert, and $c_b$ now means the bath value. Each slit emits $2JL$ per unit length, spread over a width $p$. The flux through the layer is $2JL/p$, so the mouth lies above the bath by $2JL\delta/(pD)$. Adding the rise inside the slit,
\begin{equation}
\frac{2JL\delta}{pD}+\frac{JL^2}{Dw}=\Delta .
\end{equation}
Multiplying by $Dw/J$ and setting $\ell=w\delta/p$ gives $L^2+2\ell L=L_0^2$. The positive root is
\begin{equation}
L_{\rm layer}=\sqrt{L_0^2+\ell^2}-\ell .
\end{equation}
With $\delta=10^5$ angstrom and $p=10^4$ angstrom, $\ell=10^4$ angstrom and
\begin{equation}
L_{\rm layer}=\sqrt{5\times10^8+10^8}-10^4\approx14\,500\ \text{angstrom}.
\end{equation}
The mouth then lies $1.16\times10^{-6}$ angstrom$^{-3}$ above the bath, more than half the margin. The narrowing of the diffusion paths near each mouth has been left out. For $w/p=0.1$ it adds roughly 0.6 to $\delta/p=10$, which lowers this depth by two to three percent.

\textbf{Q.} Would a wider slit help?

\textbf{A.} Less than Eq.~\eqref{eq:L0} suggests. For $\ell\gg L_0$, expanding the root gives $L_{\rm layer}\approx L_0^2/(2\ell)=Dp\Delta/(2J\delta)$. At fixed pitch the width has cancelled, apart from a weak dependence through the narrowing near the mouth that was left out. The outer layer then controls the limit, and stirring that thins it helps more than widening the slit at the same pitch.

\section{Beyond the limit}

\textbf{Q.} If I etch a slit that is too deep, does oxide appear just at the bottom?

\textbf{A.} Return to a mouth held at $c_b$ and neglect oxide exchange. Setting $\bar c=c_s$ in Eq.~\eqref{eq:parabola} gives $2Lx-x^2=L_0^2$, or $(L-x)^2=L^2-L_0^2$. The root inside the slit is
\begin{equation}
x_*=L-\sqrt{L^2-L_0^2}.
\end{equation}
Supersaturation extends from $x_*$ to the bottom. Just above the limit this zone has length $\sqrt{L^2-L_0^2}\approx\sqrt{2L_0(L-L_0)}$, so a small excess of depth exposes a much longer stretch of wall. For $L=1.5L_0\approx33\,500$ angstrom, $x_*\approx8500$ angstrom: about three quarters of the wall is supersaturated.

\textbf{Q.} How strong is the tendency to deposit there?

\textbf{A.} The bottom concentration is $c_b+(1.5)^2\Delta=6.5\times10^{-6}$ angstrom$^{-3}$. For an ideal dilute solute at fixed water activity, the chemical potential varies as $T\ln c$, with the temperature $T$ expressed as an energy. Relative to equilibrium with oxide, the driving force per silicon atom is
\begin{equation}
T\ln\frac{c}{c_s}=0.037\,\ln\frac{6.5}{4}\approx0.018\ \text{eV}.
\end{equation}
This is about half of $T$. It gives the direction of the reaction, not its rate. Once oxide grows, it removes silicon and may narrow the slit, so the undisturbed parabola describes the onset of redeposition and not the later shape of the deposit.

\section*{Computed results}
\begin{verbatim}
diffusivity D = 1.000e+10 angstrom^2/s
slit width w = 1000.0 angstrom
silicon density of nitride n = 0.040 angstrom^-3
wall recession speed v = 1.00 angstrom/s
silicon flux per wall J = 0.040 angstrom^-2 s^-1
mouth or bath concentration c_b = 2.000e-06 angstrom^-3
oxide solubility c_s = 4.000e-06 angstrom^-3
concentration margin c_s - c_b = 2.000e-06 angstrom^-3
largest depth, thin slit L0 = 22360.7 angstrom
largest depth, thin slit L0 = 42255.6 bohr
L0 from finite-volume root search = 22360.7 angstrom
average rise at half depth L0/2 = 1.500e-06 angstrom^-3
wall excess over average J w/(6D) = 6.667e-10 angstrom^-3
wall excess from 2D solution = 6.666e-10 angstrom^-3
largest depth, wall criterion = 22356.95 angstrom
wall criterion from 2D root search = 22356.96 angstrom
shortening by wall excess = 3.73 angstrom
diffusion time L0^2/D = 0.0500 s
moving-wall parameter 2 v L0^2/(w D) = 1.000e-04 (no unit)
same parameter as 2(c_s-c_b)/n = 1.000e-04 (no unit)
peak bottom rise/(c_s-c_b), moving walls = 0.99957 (no unit)
time of this peak = 0.207 s
nitride/oxide silicon flux ratio S = 50.0 (no unit)
oxide exchange coefficient k = 4.000e+02 angstrom/s
largest depth with dissolving oxide = 22323.6 angstrom
same depth from first-order series = 22323.4 angstrom
same depth from root search = 22323.6 angstrom
outer layer thickness = 1.000e+05 angstrom
slit pitch p = 10000.0 angstrom
outer layer length ell = 10000.0 angstrom
largest depth with outer layer = 14494.9 angstrom
same depth from root search = 14494.9 angstrom
mouth rise above bath at that depth = 1.160e-06 angstrom^-3
too-deep slit, depth 1.5 L0 = 33541.0 angstrom
onset position x* in that slit = 8541.0 angstrom
onset position from numerical profile = 8541.0 angstrom
bottom concentration in that slit = 6.500e-06 angstrom^-3
thermal energy T = 0.0370 eV
redeposition driving force at bottom = 0.01796 eV
\end{verbatim}
